# Equilibrium vacancy density at a crystal's growth temperature

## Problem

A crystal has $N_s = 4.4\times10^{22}$ sites per cm³ on which a vacancy can form. Each vacancy costs a formation energy $E_f = 2$ eV. The crystal is in equilibrium at $T = 1300$ K.

(a) Neglecting vibrational entropy, find the equilibrium density $n$ of vacancies in cm⁻³.

(b) How strongly does the answer respond to small errors in $E_f$ and $T$?

(c) The numbers are round values chosen with gallium vacancies in n-type GaN near its growth temperature in mind. Estimate how far vibrations and binding to oxygen would change the count.

**Conventions.** $E_f$ is the energy needed to take one atom out of the crystal and hand it to its reservoir, at fixed atomic chemical potentials, fixed Fermi level and fixed charge state of the vacancy. The number of sites is fixed. Vacancies do not interact, except that two cannot share a site, and each has a single internal state.

## Hints

1. One vacancy always raises the energy. What does it do to the number of ways in which the crystal can be arranged?
2. Do not expand factorials. Compare the free energies with $M$ and with $M+1$ vacancies; nearly everything cancels in the ratio of the two counts.
3. Work out $k_BT$ in eV first. The result depends exponentially on $E_f/k_BT$, so keep enough digits in that ratio.
4. For (c), a change of the vacancy's free energy by $\Delta F$ multiplies the density by $e^{-\Delta F/k_BT}$. For binding, count the places where an oxygen atom can sit next to a vacancy.

## Solution

### Part (a): energy against arrangements

Take a volume $V$ with $N = N_sV$ sites and $M$ vacancies, so that $n = M/V$. The number of ways to choose the empty sites is

$$W(M) = \frac{N!}{M!\,(N-M)!}.$$

Since vibrational entropy is neglected, the only entropy is $k_B\ln W$. The free energy relative to the perfect crystal is

$$G(M) = M E_f - k_BT\ln W(M).$$

Now add one vacancy. The ratio of the counts is

$$\frac{W(M+1)}{W(M)} = \frac{M!\,(N-M)!}{(M+1)!\,(N-M-1)!} = \frac{N-M}{M+1},$$

because $(M+1)! = (M+1)M!$ and $(N-M)! = (N-M)(N-M-1)!$. The change of free energy is therefore

$$G(M+1)-G(M) = E_f - k_BT\ln\frac{N-M}{M+1}.$$

When $M$ is small, the logarithm is large and the change is negative if $\ln N > E_f/k_BT$: the first vacancies in a large crystal lower the free energy although they cost energy. As $M$ grows, the fraction falls steadily, so the change rises steadily and passes through zero once. $G$ has a single minimum there. Setting the change to zero gives

$$\frac{N-M}{M+1} = e^{x}, \qquad x \equiv \frac{E_f}{k_BT}.$$

For a large number of vacancies, $M+1$ may be replaced by $M$. Then $N - M = M e^{x}$, so $N = M(e^x+1)$, and division by $V$ gives

$$n = \frac{N_s}{e^{x}+1}.$$

The thermal average gives the same law. With statistical weight $W(M)e^{-Mx}$, the binomial theorem yields

$$Z = \sum_{M=0}^{N} W(M)\,e^{-Mx} = (1+e^{-x})^N,$$

$$\langle M\rangle = -\frac{\partial \ln Z}{\partial x} = \frac{N e^{-x}}{1+e^{-x}} = \frac{N}{e^x+1}.$$

**The dilute limit.** When $e^{-x}\ll1$,

$$n = N_s e^{-x}\left(1 - e^{-x} + \dots\right) \approx N_s\,e^{-E_f/k_BT}.$$

The relative error of the last form is close to $e^{-x}$, the fraction of empty sites. It comes from the rule that two vacancies cannot share a site, which matters little when few sites are empty.

The opposite limit, $x\to0$, gives $n\to N_s/2$. This is a property of the counting, not a prediction for a crystal: with so many empty sites, neither a fixed $E_f$ nor the absence of interactions can be defended.

A small lattice shows the difference between the two forms. For 400 sites and $x = 2$, the explicit sum over all vacancy numbers gives a mean of 47.68. The full formula also gives 47.68, while the dilute formula gives 54.13, which is 13.5 percent too high. That excess is $e^{-2}$, as the ratio of the two formulas, $1+e^{-x}$, requires.

**Numbers.** The thermal energy is

$$k_BT = 8.617333\times10^{-5}\ \text{eV/K}\times1300\ \text{K} = 0.112025\ \text{eV},$$

and hence

$$x = \frac{2}{0.112025} = 17.853, \qquad e^{-x} = 1.764\times10^{-8}.$$

The density follows:

$$n = 4.4\times10^{22}\times1.764\times10^{-8}\ \text{cm}^{-3} = 7.8\times10^{14}\ \text{cm}^{-3},$$

or $7.8\times10^{20}$ m⁻³.

About one site in 57 million is empty. The dilute formula is thus in error by about two parts in $10^8$, relative to the full formula. A direct search for the most probable vacancy number in 1 cm³, made with the logarithms of the full factorials instead of the simplified ratio, gives $7.7615\times10^{14}$. It lies below the dilute result by a relative $1.76\times10^{-8}$, the predicted correction.

A typical distance between vacancies is $n^{-1/3} = 109$ nm, some 340 times the spacing of neighbouring gallium sites in GaN. Short-range interactions between vacancies can therefore be neglected. Charged vacancies also influence one another through the Fermi level, which is the subject of the first variation.

### Part (b): sensitivity

Take the logarithm of the dilute formula, $\ln n = \ln N_s - E_f/k_BT$, and differentiate:

$$\frac{\partial\ln n}{\partial E_f} = -\frac{1}{k_BT}, \qquad \frac{\partial\ln n}{\partial T} = \frac{E_f}{k_BT^2} = \frac{x}{T}.$$

The first derivative is constant at fixed temperature, so a finite change of energy gives a pure exponential. If $E_f$ is lower by 0.1 eV, the density rises by

$$e^{0.1/0.112025} = 2.44.$$

For a rise of 10 K, the derivative with respect to $T$ gives $\Delta\ln n\approx17.85\times10/1300 = 0.137$, or a factor of 1.147. Direct evaluation gives 1.146; the small difference arises because $x/T$ itself falls as $T$ rises. This is the response at fixed $E_f$. In a doped crystal, heating also moves the Fermi level, which can cancel the rise for charged vacancies.

An uncertainty of 0.1 eV in the formation energy thus matters much more than one of 10 K in the temperature. The second digit of $7.8\times10^{14}$ belongs to the stated input, not to knowledge of a real crystal.

### Part (c): vibrations and oxygen

**Vibrations.** Atoms next to a vacancy may vibrate more slowly than in the perfect crystal. Their energy levels then lie closer together, more of them are thermally accessible, and the vacancy is favoured. For one oscillator of angular frequency $\omega$, the partition function is a geometric series:

$$z(\omega) = \sum_{m=0}^{\infty}e^{-(m+1/2)\hbar\omega/k_BT} = \frac{1}{2\sinh(\hbar\omega/2k_BT)}.$$

For $\hbar\omega\ll k_BT$ this becomes $k_BT/\hbar\omega$. If the frequency changes to $s\omega$, the classical partition function is multiplied by $1/s$.

A gallium vacancy has four nitrogen neighbours, with three directions of motion each. As a rough illustration, let these 12 modes soften by 20 percent, so $s = 0.8$, and leave the other modes of the remaining atoms unchanged. Removing the gallium atom also removes three modes; assume that their free energy is already accounted for in the exchange with the reservoir, and so in $E_f$. The density is then multiplied by

$$s^{-12} = 0.8^{-12} = 14.6.$$

In this classical limit the mean energy of a mode is $k_BT$ whatever its frequency, so the whole factor is entropy: $\Delta S = k_B\ln14.55 = 2.68\,k_B$.

For modes of 70 meV, summing the quantum levels gives 15.6 instead. The surplus follows from the next term of the expansion of the hyperbolic sine. With $y = \hbar\omega/2k_BT = 0.312$, each mode gains a further factor

$$1+\frac{y^2(1-s^2)}{6} = 1.0059,$$

and the twelfth power of this is 1.07.

The level sum includes the fall in zero-point energy, $12\times\tfrac12\times0.2\times70$ meV $= 84$ meV. If the quoted $E_f$ already contains that fall, it must not be counted twice. The remaining factor is $15.6/e^{0.084/0.112} = 7.4$.

The assumed softening is not a calculated property of GaN. The estimate shows that neglecting vibrations can cost about an order of magnitude. Modes that stiffen would act in the opposite direction.

**Oxygen.** Oxygen on a nitrogen site next to a gallium vacancy can bind to it. Let $c_O$ be the density of unbound oxygen and $E_b$ the binding energy. The nitrogen sublattice also has $N_s$ sites per cm³, so a given neighbouring site holds an oxygen atom with probability $c_O/N_s$ when there is no binding. Binding multiplies this weight by $e^{E_b/k_BT}$, and there are four such sites:

$$\frac{n_{\rm pair}}{n} = 4\,\frac{c_O}{N_s}\,e^{E_b/k_BT}.$$

This holds for $c_O\ll N_s$ and counts complexes with one oxygen atom. With the rough values $c_O = 10^{17}$ cm⁻³ and $E_b = 1.5$ eV, the ratio is 5.9. At fixed reservoirs and Fermi level, the isolated vacancies keep the density found in (a), but there are nearly six times as many bound ones. The pairs hold $5.94\times7.76\times10^{14} = 4.6\times10^{15}$ oxygen atoms per cm³, less than 5 percent of $c_O$, so the pairs alone deplete the oxygen only slightly.

Complexes with two oxygen atoms need not be rare. If the second atom were bound as strongly as the first, each occupied neighbour would bring a factor $5.94/4 = 1.49$. The six ways to choose two neighbours out of four would then give $6\times1.49^2\approx13$ such complexes per isolated vacancy. They would hold about $2\times10^{16}$ oxygen atoms per cm³, a fifth of $c_O$. With equally strong binding throughout, complexes with three and four oxygen atoms would hold a further $4.6\times10^{16}$ cm⁻³, so the difference between total and unbound oxygen would then matter. The answer to (a) is therefore a density of isolated vacancies, and it can lie well below the total. At these densities a fixed Fermi level is itself an idealisation, because oxygen on a nitrogen site is a donor and the complexes take up electrons. If $10^{17}$ cm⁻³ of oxygen in total is the only donor, vacancies have charge $-3$ and $E_f = 2$ eV refers to the Fermi level without vacancies, charge balance lowers the isolated vacancies to 0.70 of the density in (a) with pairs alone, and to 0.43 with equally strong binding of up to four atoms. In the last case all vacancies together amount to about 10 times the density in (a), instead of 38 times.

### The model beside real GaN

Rough lattice constants $a = 0.32$ nm and $c = 0.52$ nm, with two gallium atoms in a cell of volume $(\sqrt3/2)a^2c$, give about $4.3\times10^{22}$ gallium sites per cm³, close to the value used. A temperature of 1300 K is in the range used for growth from the vapour. The formation energy of 2 eV is a round value, and its constancy is the assumption that matters most. Between gallium-rich and nitrogen-rich conditions, the gallium chemical potential is usually allowed to vary by roughly 1 eV, the scale of the formation enthalpy of GaN. At 1300 K the range actually available depends on the nitrogen source and its pressure: against 1 bar of N₂ it closes, and a range of this size needs a reactive source such as ammonia or a high pressure. At fixed Fermi level, a shift of 1 eV changes the density by $e^{1/0.112} \approx 7500$. The Fermi level matters too: for a vacancy of charge $-3$, a rise of 0.1 eV lowers $E_f$ by 0.3 eV and multiplies the density by 14.6. The result is thus a reliable consequence of $E_f = 2$ eV, but not a prediction for a particular wafer until the growth conditions have fixed that energy.

## Variation 1: vacancies that take up electrons

**Question.** Each vacancy has charge $-3$. The crystal contains $N_D = 10^{17}$ cm⁻³ fully ionised donors, and $E_f = 2$ eV refers to the Fermi level that would hold without vacancies. How much do the vacancies reduce their own density?

**Solution.** Let $n_0 = 7.76\times10^{14}$ cm⁻³ be the density from (a), and let the Fermi level shift by $\delta$. An acceptor of charge $-3$ takes three electrons from the Fermi level, so its formation energy becomes $E_f - 3\delta$. For a non-degenerate electron gas, with holes neglected, the electron density is $N_De^{\delta/k_BT}$. Write $u = e^{\delta/k_BT}$. Then $n = n_0u^3$, and charge neutrality, electrons plus three times vacancies equal to donors, reads

$$N_Du + 3n_0u^3 = N_D.$$

Division by $N_D$ gives

$$u + \sigma u^3 = 1, \qquad \sigma = \frac{3n_0}{N_D} = 0.0233.$$

For small $\sigma$, put $u^3\approx1$ in the second term. This gives $u\approx1-\sigma$, and

$$\frac{n}{n_0} = u^3\approx1-3\sigma = 0.930.$$

The numerical solution is 0.936. The vacancies bind electrons, the Fermi level falls, and each further vacancy costs more. Here the effect is a reduction of 6 percent, for isolated vacancies with no complexes present.

For $\sigma\gg1$ the second term dominates, so $\sigma u^3\approx1$ and $n\approx n_0/\sigma = N_D/3$. The vacancies then compensate most donors, and their density is set mainly by the doping instead of by $E_f$. The limit is approached slowly, since the uncompensated fraction is $u\approx\sigma^{-1/3}$: the compensated fraction is 61 percent at $\sigma = 10$, 80 percent at $\sigma = 100$ and 90 percent at $\sigma = 1000$. In that limit few electrons remain, and the neglect of holes has to be checked again.

## Variation 2: what is left after cooling

**Question.** The crystal is cooled from 1300 K at $r = 1$ K/s. Vacancies disappear at sinks, such as dislocations, at a distance of about $L = 1$ µm. The migration energy is $E_m = 1.9$ eV and the attempt frequency $\nu = 10^{13}$ s⁻¹, both rough values. Keep $E_f$ fixed. Estimate the density that remains.

**Solution.** On its sublattice a gallium vacancy has 12 nearest sites at a distance close to $a$. Take all 12 hops as equally likely, each with rate $\nu e^{-E_m/k_BT}$. For independent hops in three dimensions, the mean square displacement is $6Dt$, and it also equals the number of hops times $a^2$. Hence

$$D = \frac{12\,\nu a^2}{6}e^{-E_m/k_BT} = 2a^2\nu\,e^{-E_m/k_BT}.$$

With $a = 0.319$ nm, this is $8.8\times10^{-10}$ cm²/s at 1300 K. The time to reach a sink is of order

$$\tau = \frac{L^2}{D} = \frac{10^{-8}\ \text{cm}^2}{8.77\times10^{-10}\ \text{cm}^2/\text{s}} = 11\ \text{s}.$$

A numerical factor that depends on the shape and arrangement of the sinks is left out. It need not be close to one: thin lines such as dislocations are harder to reach than planes. For the slowest diffusion mode the factor is $1/\pi^2\approx0.1$ for planes at spacing $L$, about 1 for lines at spacing $L$, and 3.1 to 3.7 for lines that each drain a cylinder of radius $L$, with core radii from 1 nm to 0.3 nm. The simplest law of relaxation is

$$\frac{dn}{dt} = \frac{n_{\rm eq}(T)-n}{\tau(T)}, \qquad n_{\rm eq}(T) = N_se^{-E_f/k_BT}.$$

Equilibrium is lost when $\tau$ becomes as long as the time in which cooling changes $\tau$ appreciably. Since $\ln\tau = E_m/k_BT + \text{const}$ and $dT/dt = -r$,

$$\frac{d\ln\tau}{dt} = \frac{E_m r}{k_BT^2}.$$

The freezing temperature $T_f$ therefore satisfies

$$\tau(T_f) = \frac{k_BT_f^2}{E_m r}.$$

At 1300 K the right side is $0.112\times1300/1.9 = 77$ s, longer than $\tau$, so the vacancies still follow the temperature at first. The condition is met at $T_f = 1181$ K, where $n_{\rm eq} = 1.3\times10^{14}$ cm⁻³. Integrating the relaxation law down to 600 K gives $1.4\times10^{14}$ cm⁻³, so the criterion is low by 7 percent relative to the integrated value.

Such close agreement is not general: it is lost when $E_f$ is well above $E_m$. To see this, treat $\ln\tau$ and $\ln n_{\rm eq}$ as linear in time near $T_f$, and put $s = \tau(T_f)/\tau$ and $p = E_f/E_m$. Then $n_{\rm eq} = n_{\rm eq}(T_f)\,s^p$ and $dt/\tau = -ds$, so the relaxation law becomes $dn/ds = n - n_{\rm eq}$. For a start in equilibrium well above $T_f$, the density left at $s\to0$ is

$$n_{\rm eq}(T_f)\int_0^\infty s^p e^{-s}\,ds = n_{\rm eq}(T_f)\,\Gamma(1+p).$$

For any positive $E_f$ up to the value used here, the factor $\Gamma(1+p)$ lies between 0.88 and 1.03, but it would be 2 for $E_f = 2E_m$. Here it is 1.02; the rest of the 7 percent comes from the curvature that the linear treatment drops. With $\tau = L^2/D$ and fixed $E_f$, cooling has reduced the density found in (a) by a factor of 5.7. This number is only a rough guide: if $\tau$ were 3.4 times longer, the reduction would be by a factor of about 2.

The dependence on $r$ and $L$ follows by inserting $\tau = L^2e^{E_m/k_BT}/(2a^2\nu)$ into the freezing condition and raising the result to the power $E_f/E_m$:

$$n_{\rm eq}(T_f) = N_s\left(\frac{L^2E_m r}{2a^2\nu k_BT_f^2}\right)^{E_f/E_m}.$$

Here $E_f/E_m = 1.05$. At fixed $E_f$, faster cooling or more distant sinks leave more vacancies. The formula applies only while $T_f$ lies well below 1300 K. Compared with the integrated relaxation law, it is 6 percent too high at 3 K/s, 28 percent too high at 5 K/s and 47 percent too high at 6.5 K/s. With the other inputs fixed, $T_f$ reaches 1300 K at $r = 77/11.4\approx7$ K/s. For much faster cooling, most of the initial density remains.

At 300 K the equilibrium formula would give $1.1\times10^{-11}$ cm⁻³. A vacancy then hops at a total rate of $1.4\times10^{-18}$ s⁻¹, so within this model that equilibrium is out of reach. The density at room temperature records the cooling and the sinks. Binding to oxygen, which can hold vacancies back, is left out.

The assumption of a fixed $E_f$ is essential to this variation. In a crystal with a fixed density of donors, the Fermi level moves towards the conduction band on cooling, which lowers $E_f$ for vacancies of charge $-3$. Take $10^{17}$ donors per cm³, an effective electron mass of 0.2 free-electron masses and fixed band edges. Between 1300 K and 1181 K the Fermi level then rises by about 0.07 eV, and $E_f$ falls by about 0.21 eV. The ratio $E_f/k_BT$ drops from 17.9 to 17.6, so the equilibrium density rises slightly instead of falling. With these inputs, the reduction found above and the rule that faster cooling leaves more vacancies no longer hold. The reversal depends on the inputs. At 1300 K the Fermi level lies 0.6 eV below the conduction band edge, so $E_f = 2$ eV implies $E_0\approx0.2$ eV with the Fermi level at the edge, provided the charge stays $-3$. Since the effective density of states grows as $T^{3/2}$, $n_{\rm eq}\propto T^{-9/2}e^{-E_0/k_BT}$, which rises on cooling only if $E_0<\tfrac92k_BT\approx0.5$ eV. For larger $E_0$ the density still falls on cooling, though more slowly than at fixed $E_f$.

## Numbers as computed

```
Formation energy: 2.00 eV
Temperature: 1300 K
Site density: 4.40e+22 cm^-3
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy: 0.112025 eV
Formation energy / thermal energy: 17.8531
Boltzmann factor = site fraction: 1.7640e-08
Equilibrium vacancy density: 7.7615e+14 cm^-3
Same density in SI: 7.7615e+20 m^-3
Most probable number in 1 cm^3, by counting: 7.7615e+14
Relative difference, counting vs formula: -1.76e-08
Mean vacancy spacing: 108.8 nm
Small lattice: 400 sites, energy/kT = 2.0
  mean number, explicit sum: 47.6812
  mean number, full formula: 47.6812
  mean number, dilute formula: 54.1341
Factor for E_f lower by 0.1 eV: 2.442
Factor for T higher by 10 K: 1.146
GaN rough lattice constants a, c: 0.319, 0.519 nm
GaN gallium site density: 4.373e+22 cm^-3
Vibrations: 12 modes of 70 meV, scaled by 0.80
  density factor, classical: 14.55
  classical entropy: 2.68 k_B
  density factor, level sums: 15.61
Charge -3, Fermi level up 0.1 eV, factor: 14.56
Donor density: 1.0e+17 cm^-3
  fraction compensated at first order: 0.0233
  density factor from charge feedback: 0.9360
Oxygen density: 1.0e+17 cm^-3
Oxygen binding energy: 1.50 eV
  bound / isolated vacancies: 5.94
Migration energy: 1.90 eV
Attempt frequency: 1.0e+13 s^-1
Sink spacing: 1.0 um
Cooling rate: 1.0 K/s
Total hop rate at 1300 K: 5.168e+06 s^-1
Total hop rate at 300 K: 1.447e-18 s^-1
Diffusion coefficient at 1300 K: 8.766e-10 cm^2/s
Relaxation time at 1300 K: 11.41 s
Freezing temperature: 1181 K
Equilibrium density at freezing: 1.280e+14 cm^-3
Density left after cooling, integrated: 1.373e+14 cm^-3
Density at 1300 K / density left: 5.65
Formal equilibrium density at 300 K: 1.11e-11 cm^-3
```
